# Ionic conductivity from density, diffusivity and temperature: test program

```python
# Result under test: ionic conductivity sigma = n q^2 D / (kB T), where
#   n = density of mobile ions, q = ion charge, T = temperature,
#   D = charge diffusivity = <X^2>/(2 N t) at long times without a field,
#   X = summed displacement of N ions along one axis.
# Reduced units in the lattice tests: hop length 1, energies in kB T,
# force f = q E a / (kB T) with field E and hop length a.
from itertools import combinations, product
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import brentq

# ---------- crowded, disordered ring of repelling ions ----------
rng = np.random.default_rng(4)
ring_sites, ring_ions = 7, 3
site_energy = rng.uniform(-1.0, 1.0, ring_sites)
link_barrier = rng.uniform(0.0, 1.5, ring_sites)
repulsion = 0.8
states = list(combinations(range(ring_sites), ring_ions))
state_index = {s: i for i, s in enumerate(states)}


def ring_energy(state):
    pairs = sum((i + 1) % ring_sites in state for i in state)
    return sum(site_energy[i] for i in state) + repulsion * pairs


def ring_matrix(force, tilt=0.0):
    """Master-equation matrix; each hop d carries the weight exp(tilt*d)."""
    matrix = np.zeros((len(states), len(states)))
    velocity = np.zeros(len(states))
    for old, state in enumerate(states):
        for ion in state:
            for d in (1, -1):
                target = (ion + d) % ring_sites
                if target in state:
                    continue
                new_state = tuple(sorted(set(state) - {ion} | {target}))
                link = ion if d == 1 else target
                rise = ring_energy(new_state) - ring_energy(state)
                rate = np.exp(-link_barrier[link] - rise / 2 + force * d / 2)
                matrix[state_index[new_state], old] += rate * np.exp(tilt * d)
                matrix[old, old] -= rate
                velocity[old] += rate * d
    return matrix, velocity


def driven_drift(force):
    matrix, velocity = ring_matrix(force)
    system = np.vstack([matrix, np.ones(len(states))])
    right = np.append(np.zeros(len(states)), 1.0)
    stationary = np.linalg.lstsq(system, right, rcond=None)[0]
    return velocity @ stationary / ring_ions


def growth_rate(tilt):
    return np.linalg.eigvals(ring_matrix(0.0, tilt)[0]).real.max()


small_force, small_tilt = 1e-3, 3e-3
ring_mobility = (driven_drift(small_force)
                 - driven_drift(-small_force)) / (2 * small_force)
variance_rate = (growth_rate(small_tilt) + growth_rate(-small_tilt)
                 - 2 * growth_rate(0.0)) / small_tilt**2
ring_diffusivity = variance_rate / (2 * ring_ions)
# tolerance covers the finite-difference error of the second derivative
assert abs(ring_mobility / ring_diffusivity - 1) < 1e-4

# Path reversal P(X) = P(-X) exp(f X), tested through <exp(s X)>
boltzmann = np.exp([-ring_energy(s) for s in states])
boltzmann /= boltzmann.sum()
strong_force, time, s_value = 0.8, 1.5, 0.3


def mean_exponential(s):
    return (expm(ring_matrix(strong_force, s)[0] * time) @ boltzmann).sum()


reversal_left = mean_exponential(s_value)
reversal_right = mean_exponential(-s_value - strong_force)
assert abs(reversal_left / reversal_right - 1) < 1e-10
assert abs(reversal_left - 1) > 1e-2  # the symmetry is not trivially 1 = 1

# ---------- marked ion and one vacancy in a periodic cubic cell ----------
cell = 7
places = [r for r in product(range(cell), repeat=3) if r != (0, 0, 0)]
place_index = {r: i for i, r in enumerate(places)}
count = len(places)  # also the number of ions in the cell
steps = [(1, 0, 0), (-1, 0, 0), (0, 1, 0), (0, -1, 0), (0, 0, 1), (0, 0, -1)]
free_moves = np.zeros((count, count))
exchanges = np.zeros((count, count))
marked_shift = np.zeros((count, count))
for old, r in enumerate(places):
    for e in steps:
        landing = tuple((r[k] + e[k]) % cell for k in range(3))
        if landing == (0, 0, 0):  # vacancy and marked ion change places
            new = place_index[tuple(e[k] % cell for k in range(3))]
            exchanges[new, old] += 1
            marked_shift[new, old] -= e[0]
        else:
            free_moves[place_index[landing], old] += 1
master = free_moves + exchanges - 6 * np.eye(count)
uniform = np.full(count, 1 / count)
assert np.abs(master @ uniform).max() < 1e-12
mean_shift = marked_shift.sum(axis=0)
memory = np.linalg.solve(-master + np.ones((count, count)) / count,
                         marked_shift @ uniform)
marked_variance = (np.abs(marked_shift) @ uniform).sum() \
    + 2 * mean_shift @ memory
# all ions together move opposite to the vacancy: variance rate 2 per axis
charge_variance_per_ion = 2 / count
haven_model = marked_variance / charge_variance_per_ion
next_shift = np.linalg.solve(6 * np.eye(count) - free_moves.T, mean_shift)
mean_cosine = next_shift[place_index[(cell - 1, 0, 0)]]
assert abs(haven_model - (1 + mean_cosine) / (1 - mean_cosine)) < 1e-9
assert 0 < haven_model < 0.9

# ---------- worked example ----------
q, kB = const.e, const.k
density, diffusivity, temperature = 1e28, 1e-12, 500.0
thermal_voltage = kB * temperature / q
mobility = diffusivity / thermal_voltage
sigma = density * q * mobility
assert abs(sigma - 0.037) < 0.0005
spacing = density ** (-1 / 3)
low_field = 1e3  # V/m
drift_speed = mobility * low_field
current_density = sigma * low_field

# sodium density of Na2O.3SiO2 from a rough mass density
glass_density = 2.5  # g/cm3, rough
formula_mass = 2 * 22.990 + 3 * 28.085 + 7 * 15.999  # g/mol
glass_sodium = 2 * glass_density * 1e6 / formula_mass * const.N_A
assert 0.5 < glass_sodium / density < 2

# tracer reading of D
haven_glass = 0.4  # rough
sigma_tracer_model = sigma / haven_model
sigma_tracer_glass = sigma / haven_glass

# activated diffusivity, 10 K hotter
activation = 0.65  # eV, rough
hot = temperature + 10
hot_diffusivity = diffusivity * np.exp(
    -activation * q / kB * (1 / hot - 1 / temperature))
sigma_hot = density * q**2 * hot_diffusivity / (kB * hot)

# ---------- strong field: overdamped ion in a tilted cosine potential ------
barrier = activation / thermal_voltage  # in kB T


def cosine_drift(force, points=500):
    x = np.arange(points) / points
    u = np.linspace(0, 1, points + 1)
    rise = -barrier / 2 * (np.cos(2 * np.pi * (x[:, None] + u))
                           - np.cos(2 * np.pi * x[:, None]))
    weight = np.exp(rise - force * u).mean(axis=0)
    integral = (weight.sum() - (weight[0] + weight[-1]) / 2) / points
    return -np.expm1(-force) / integral


test_force = 2.0
drift_ratio = (cosine_drift(test_force) / test_force) / (
    cosine_drift(1e-3) / 1e-3)
sinh_ratio = np.sinh(test_force / 2) / (test_force / 2)
# 2 % allows for the shift of well and barrier top, absent in the sinh law
assert abs(drift_ratio / sinh_ratio - 1) < 0.02
assert drift_ratio > 1.1
half_force = brentq(lambda y: np.sinh(y) / y - 1.01, 0.01, 2)
nonlinear_field = 2 * half_force * thermal_voltage / spacing

# Joule heating without heat loss
heat_capacity = 2.5e6  # J/(m3 K), rough
heating_low = sigma * low_field**2 / heat_capacity
heating_high = sigma * nonlinear_field**2 / heat_capacity

# ---------- blocking electrodes ----------
relative_permittivity = 8.0  # rough
permittivity = relative_permittivity * const.epsilon_0
debye_length = np.sqrt(permittivity * kB * temperature / (density * q**2))
assert debye_length < spacing
thickness, layer = 1e-3, spacing
relaxation_time = permittivity / sigma
blocking_time = relaxation_time * (1 + thickness / (2 * layer))


def apparent_sigma(frequency):
    omega = 2 * np.pi * frequency
    impedance = thickness / (sigma + 1j * omega * permittivity) \
        + 2 * layer / (1j * omega * permittivity)
    return (thickness / impedance).real


low_corner = 1 / (2 * np.pi * blocking_time)
high_corner = 1 / (2 * np.pi * relaxation_time)
assert abs(apparent_sigma(low_corner) / sigma - 0.5) < 1e-4
assert abs(apparent_sigma(1e4) / sigma - 1) < 1e-3

print("LATTICE TESTS (reduced units)")
print(f"ring: sites {ring_sites}, ions {ring_ions}")
print(f"ring: drift per ion and unit force = {ring_mobility:.6f}")
print(f"ring: charge diffusivity, no field = {ring_diffusivity:.6f}")
print(f"reversal test: force {strong_force}, s {s_value}, time {time}")
print(f"reversal: <exp(sX)> = {reversal_left:.8f}")
print(f"reversal: <exp(-(s+f)X)> = {reversal_right:.8f}")
print(f"vacancy cell: {cell} sites per edge, {count} ions")
print(f"mean cosine of successive jumps = {mean_cosine:.4f}")
print(f"Haven ratio, vacancy model = {haven_model:.4f}")
print(f"tilted cosine: force {test_force}, barrier {barrier:.2f} kBT")
print(f"mobility gain: computed {drift_ratio:.4f}, sinh {sinh_ratio:.4f}")
print("WORKED EXAMPLE")
print(f"ion density = {density:.1e} m^-3")
print(f"charge diffusivity = {diffusivity:.1e} m^2/s")
print(f"temperature = {temperature:.0f} K")
print(f"elementary charge = {q:.6e} C")
print(f"Boltzmann constant = {kB:.6e} J/K")
print(f"thermal voltage = {thermal_voltage:.6f} V")
print(f"mobility = {mobility * 1e4:.4e} cm^2/(V s)")
print(f"conductivity = {sigma:.5f} S/m = {sigma / 100:.3e} S/cm")
print(f"ion spacing n^(-1/3) = {spacing * 1e9:.3f} nm")
print(f"low field = {low_field / 100:.0f} V/cm")
print(f"drift speed at low field = {drift_speed * 1e9:.2f} nm/s")
print(f"current density there = {current_density / 10:.3f} mA/cm^2")
print(f"glass mass density (rough) = {glass_density} g/cm^3")
print(f"glass formula mass = {formula_mass:.2f} g/mol")
print(f"sodium density of the glass = {glass_sodium:.2e} m^-3")
print("NEGLECTED EFFECTS")
print(f"sigma if D is tracer, model = {sigma_tracer_model:.4f} S/m")
print(f"Haven ratio of glass (rough) = {haven_glass}")
print(f"sigma if D is tracer, glass = {sigma_tracer_glass:.4f} S/m")
print(f"activation energy (rough) = {activation} eV")
print(f"sigma at {hot:.0f} K = {sigma_hot:.4f} S/m")
print(f"relative rise for 10 K = {100 * (sigma_hot / sigma - 1):.1f} %")
print(f"qEa/(2kBT) at 1 % deviation = {half_force:.4f}")
print(f"field of 1 % deviation = {nonlinear_field / 1e8:.3f} MV/cm")
print(f"heat capacity (rough) = {heat_capacity / 1e6} J/(cm^3 K)")
print(f"heating rate at low field = {heating_low:.4f} K/s")
print(f"heating rate at 1 % field = {heating_high:.2e} K/s")
print(f"relative permittivity (rough) = {relative_permittivity}")
print(f"Debye length = {debye_length * 1e9:.4f} nm")
print(f"sample thickness = {thickness * 1e3:.0f} mm")
print(f"dielectric relaxation time = {relaxation_time * 1e9:.3f} ns")
print(f"blocking time = {blocking_time * 1e3:.3f} ms")
print(f"lower corner frequency = {low_corner:.1f} Hz")
print(f"upper corner frequency = {high_corner / 1e6:.1f} MHz")
print(f"apparent sigma at 1 Hz = {apparent_sigma(1.0):.2e} S/m")
print(f"apparent sigma at 10 kHz = {apparent_sigma(1e4):.5f} S/m")
print("finished without a failed check")
```

Output:

```
LATTICE TESTS (reduced units)
ring: sites 7, ions 3
ring: drift per ion and unit force = 0.195821
ring: charge diffusivity, no field = 0.195823
reversal test: force 0.8, s 0.3, time 1.5
reversal: <exp(sX)> = 1.46082651
reversal: <exp(-(s+f)X)> = 1.46082651
vacancy cell: 7 sites per edge, 342 ions
mean cosine of successive jumps = -0.2077
Haven ratio, vacancy model = 0.6561
tilted cosine: force 2.0, barrier 15.09 kBT
mobility gain: computed 1.1583, sinh 1.1752
WORKED EXAMPLE
ion density = 1.0e+28 m^-3
charge diffusivity = 1.0e-12 m^2/s
temperature = 500 K
elementary charge = 1.602177e-19 C
Boltzmann constant = 1.380649e-23 J/K
thermal voltage = 0.043087 V
mobility = 2.3209e-07 cm^2/(V s)
conductivity = 0.03718 S/m = 3.718e-04 S/cm
ion spacing n^(-1/3) = 0.464 nm
low field = 10 V/cm
drift speed at low field = 23.21 nm/s
current density there = 3.718 mA/cm^2
glass mass density (rough) = 2.5 g/cm^3
glass formula mass = 242.23 g/mol
sodium density of the glass = 1.24e+28 m^-3
NEGLECTED EFFECTS
sigma if D is tracer, model = 0.0567 S/m
Haven ratio of glass (rough) = 0.4
sigma if D is tracer, glass = 0.0930 S/m
activation energy (rough) = 0.65 eV
sigma at 510 K = 0.0490 S/m
relative rise for 10 K = 31.8 %
qEa/(2kBT) at 1 % deviation = 0.2446
field of 1 % deviation = 0.454 MV/cm
heat capacity (rough) = 2.5 J/(cm^3 K)
heating rate at low field = 0.0149 K/s
heating rate at 1 % field = 3.07e+07 K/s
relative permittivity (rough) = 8.0
Debye length = 0.0436 nm
sample thickness = 1 mm
dielectric relaxation time = 1.905 ns
blocking time = 2.052 ms
lower corner frequency = 77.6 Hz
upper corner frequency = 83.6 MHz
apparent sigma at 1 Hz = 6.18e-06 S/m
apparent sigma at 10 kHz = 0.03718 S/m
finished without a failed check
```
